Suzuki–Yoshida composition on a spin–lattice dimer

Model. I reduce spin–lattice dynamics of bcc Fe to one classical bond: stretch q, momentum p, reduced mass m, frequency ω, exchange J + J′q, and two unit spins s₁, s₂, each of angular momentum σ:

H = p²/2m + mω²q²/2 − (J + J′q) s₁·s₂,  σ dsᵢ/dt = (∂H/∂sᵢ) × sᵢ.

The kinetic term generates a drift of q. The rest generates a kick, which changes p and turns both spins about L = s₁ + s₂ ≠ 0 at the rate dφ/dt = −(J + J′q)|L|/σ. Both flows conserve L and s₁·s₂, so the bond oscillates harmonically about q₀ = J′s₁·s₂/(mω²). A kick of duration τ gives Δp = −mω²(q − q₀)τ, hence

Δφ = Ωτ + κΔp,  Ω = −(J + J′q₀)|L|/σ,  κ = J′|L|/(σmω²).

The true motion obeys the same relation. When the kick durations sum to the elapsed time, the spin-angle error is therefore κ times the momentum error, which leaves me the oscillator to solve.

Closed form. With time step h and z = ωh, the second-order sequence half kick, drift, half kick acts on (q − q₀, p/(mω)) through the matrix, written by rows,

S(z) = [[1 − z²/2, z], [−z + z³/4, 1 − z²/2]].

I compose M = S(wz)^(N/2) S(vz) S(wz)^(N/2) with Nw + v = 1, taking N = 2 (three stages) or N = 4 (five stages). Since det M = 1, for |tr M| < 2 the phase advance θ per step obeys cos θ = ½ tr M; the true advance is z. Cycling the trace and reducing S(wz)^N by the Cayley–Hamilton theorem gives

cos θ = (1 − v²z²/2) T_N(u) − wvz²[1 − (w² + v²)z²/8] U_(N−1)(u),

where u = 1 − w²z²/2 and T, U are the Chebyshev polynomials of the first and second kind. Expanding,

cos θ = 1 − z²/2 + (1 − Nw³ − v³)z⁴/24 + O(z⁶).

Matching cos z requires Nw³ + v³ = 0, whose real solution runs the middle stage backward:

w = 1/(N − N^(1/3)),  v = −N^(1/3) w.

Then cos θ − cos z = Cz⁶ + O(z⁸) with C = (wv)²/80, and the relative frequency error is

ε = θ/z − 1 = −Cz⁴ + O(z⁶).

N = 2: w = 1.3512, v = -1.7024, C = 0.0661.
N = 4: w = 0.4145, v = -0.6580, C = 9.30 × 10⁻⁴.

General statement. For a smooth vector field X, a symmetric method of order 2n, with S(−h)S(h) = 1, has an odd formal logarithm hX + h^(2n+1)E + O(h^(2n+3)), E being the leading error field. In a product, the Baker–Campbell–Hausdorff commutators start at h^(2n+2). A palindromic product is again symmetric, so that even power drops out. Thus

Nw + v = 1,  Nw^(2n+1) + v^(2n+1) = 0

give order at least 2n + 2. For n = 1 these are my dimer's conditions, and C ≠ 0 shows that its order is four and no higher. For n = 2, I compose three three-stage steps with outer weight 1/(2 − 2^(1/5)) = 1.1747 and middle weight -1.3493, obtaining nine stages.

Numbers. I assume ω = k_BΘ/ħ = 6.15 × 10¹³ s⁻¹, with the Debye temperature of Fe, Θ = 470 K (compiled value, Wikipedia). The model's errors follow from the matrix traces; the order is log₂ of their ratio.

Stages | ε at 2 fs | ε at 1 fs | order
1 | 6.32 × 10⁻⁴ | 1.58 × 10⁻⁴ | 2.00
3 | −1.52 × 10⁻⁵ | −9.49 × 10⁻⁷ | 4.00
5 | −2.13 × 10⁻⁷ | −1.33 × 10⁻⁸ | 4.00
9 | 7.63 × 10⁻⁸ | 1.18 × 10⁻⁹ | 6.01

The orders 2, 4, 4, 6 agree with the general statement. At equal numbers of stages per unit time, the five-stage step is 5/3 as long as the three-stage step, and its leading frequency error is still smaller by the factor (3/5)⁴ C(N = 2)/C(N = 4) = 9.22.